# Capillary pull-in of a compliantly held imprint template

## The claim and the model

A flat template hangs parallel to a flat substrate on a linear spring of stiffness $k$. I write $h$ for the gap and $h_0$ for the gap at which the spring balances the template's weight with no liquid present. Resist drops of fixed total volume $V$ bridge the gap. The liquid has surface tension $\gamma$ and meets the two solids at contact angles $\theta_1$ and $\theta_2$, measured through the liquid, with

$$C=\cos\theta_1+\cos\theta_2>0 .$$

Forces on the template count as positive when they open the gap. A gap is stable if a small displacement in either direction produces a net force back towards it.

I want to show that a stable gap $h>0$ exists if and only if

$$\gamma C V<\frac{4}{27}\,k h_0^3 ,$$

and that the stable gap falls towards $2h_0/3$ as $\gamma CV$ rises to this limit.

Each drop is taken as a thin disc whose radius $R$ is much larger than $h$. I work to leading order in $h/R$, so the total wetted area on each solid is

$$A=\frac{V}{h}.$$

The number of drops drops out of this sum.

## Route 1: pressure and force balance

**Capillary force.** The pressure inside a drop is uniform, so to leading order in $h/R$ the meniscus is a circular arc in the vertical plane, of radius $r$. Let $t$ be the angle of its normal from the horizontal. It runs from $-(\pi/2-\theta_1)$ at one solid to $\pi/2-\theta_2$ at the other, and the arc must span the gap:

$$h=\int_{-(\pi/2-\theta_1)}^{\pi/2-\theta_2} r\cos t\,dt=r(\cos\theta_1+\cos\theta_2)=rC .$$

Since $C>0$, the arc is concave towards the gas, and Laplace's law puts the liquid below ambient pressure by

$$\Delta p=\frac{\gamma}{r}=\frac{\gamma C}{h}.$$

This deficit acts on the area $V/h$ and pulls the template down with a force $\gamma CV/h^2$. The net force is therefore

$$F(h)=k(h_0-h)-\frac{\gamma CV}{h^2}.$$

**Reading off the equilibria.** Multiplying by $h^2>0$ leaves the sign of $F$ unchanged:

$$h^2F(h)=k\,g(h)-\gamma CV,\qquad g(h)=h^2(h_0-h).$$

An equilibrium is a crossing of the curve $k\,g(h)$ with the constant level $\gamma CV$. That level is positive, so every crossing lies in $0<h<h_0$. From

$$g'(h)=h(2h_0-3h)$$

I see that $g$ rises from zero up to $h=2h_0/3$ and then falls back to zero at $h_0$. Its maximum is

$$g\!\left(\tfrac{2h_0}{3}\right)=\frac{4h_0^2}{9}\cdot\frac{h_0}{3}=\frac{4h_0^3}{27}.$$

**Three cases.**

- *Level below the maximum.* There are two crossings. At the upper one, $g$ is falling: a slightly larger gap gives $F<0$ and a slightly smaller one gives $F>0$. Both forces restore, so this gap is stable, and it exceeds $2h_0/3$. At the lower crossing both signs are reversed, so that gap is unstable.
- *Level above the maximum.* $F<0$ at every $h>0$, and the template is pulled down from any gap.
- *Level equal to the maximum.* Expanding the product confirms the factorisation
$$\frac{4h_0^3}{27}-h^2(h_0-h)=\left(h-\frac{2h_0}{3}\right)^2\left(h+\frac{h_0}{3}\right),$$
so $F$ is negative on both sides of $2h_0/3$. A small downward displacement is not restored, and this gap is not stable.

As the level rises to the maximum, the upper crossing moves down to $2h_0/3$. This proves the claim, with $2h_0/3$ as the limiting value of the stable gaps.

## Route 2: surface energy and an explicit root

**Energy.** Here I use no pressure. Wetting unit area of solid $i$ replaces a solid–gas interface by a solid–liquid one. By Young's equation the energy changes by

$$\gamma_{\mathrm{sl},i}-\gamma_{\mathrm{sg},i}=-\gamma\cos\theta_i .$$

Both solids are wetted over $V/h$. I leave out the energy of the drops' side surfaces, which is of higher order in $h/R$. With the spring and the weight combined into one quadratic term about $h_0$, the energy up to a constant is

$$E(h)=\frac{k}{2}(h_0-h)^2-\frac{\gamma CV}{h}.$$

**Scaling.** With $x=h/h_0$ and

$$\beta=\frac{\gamma CV}{k h_0^3},$$

the condition $dE/dh=0$ becomes

$$x^2(1-x)=\beta .$$

Because $\beta>0$, any positive solution has $0<x<1$.

**Solving the cubic.** On that interval $(3x-1)/2$ lies between $-1/2$ and $1$, so each $x$ corresponds to exactly one angle $\varphi$ through

$$x=\frac13+\frac23\cos\varphi,\qquad 0<\varphi<\frac{2\pi}{3}.$$

Inserting this and using $4\cos^3\varphi-3\cos\varphi=\cos3\varphi$ gives

$$x^2(1-x)=\frac{2}{27}\left(1-\cos3\varphi\right)=\beta .$$

The middle expression cannot exceed $4/27$. For $\beta>4/27$ there is thus no stationary gap at all. For $\beta<4/27$ there are two angles,

$$\varphi_s=\frac13\arccos\!\left(1-\frac{27\beta}{2}\right)\quad\text{and}\quad \varphi_u=\frac{2\pi}{3}-\varphi_s ,$$

with $\varphi_s<\pi/3<\varphi_u$. They merge at $\varphi=\pi/3$ when $\beta=4/27$.

**Minimum or maximum.** The second derivative is $E''=k-2\gamma CV/h^3$. At a stationary gap I can replace $\gamma CV$ by $kh^2(h_0-h)$, which gives

$$E''=k\,\frac{3h-2h_0}{h}.$$

A stationary gap above $2h_0/3$ is an energy minimum, and one below is a maximum. Since $x>2/3$ means $\cos\varphi>1/2$, the angle $\varphi_s$ gives the minimum and $\varphi_u$ the maximum. The stable gap is

$$h_s=h_0\left[\frac13+\frac23\cos\!\left(\frac13\arccos\!\left(1-\frac{27\,\gamma CV}{2kh_0^3}\right)\right)\right].$$

At $\beta=4/27$ the second derivative vanishes at $2h_0/3$, while the third, $6\gamma CV/h^4$, is positive. The point is an inflection of $E$ and not a minimum. The condition $\beta<4/27$ is the claimed inequality, and $h_s\to2h_0/3$ at its limit.

## Numbers for a few-drop test imprint

The total volume is 100 pL, where 1 pL is the volume of a cube of edge 10 µm. The rest is a model system with assumed parameters: 4 equal, separate drops, $\gamma$ = 0.03 N/m, contact-angle cosines 0.9 and 0.7, unloaded gap $h_0$ = 2 µm and stiffness $k$ = 10000 N/m.

| Quantity | Model value |
|---|---|
| Load parameter $\beta$ | 0.0600 |
| Limit 4/27 | 0.148 |
| Stable gap $h_s$ | 1.86 µm |
| Unstable gap | 0.582 µm |
| Limiting gap $2h_0/3$ | 1.33 µm |
| Volume at the limit, same spring | 247 pL |
| Stiffness at the limit, same volume | 4050 N/m |

The load parameter is below its limit, so this template has a stable gap. If it is released at rest from below the unstable gap, the net force closes it further. With the same liquid and the same $h_0$, a spring softer than the last entry leaves no stable gap. Because the limiting stiffness is

$$k_c=\frac{27\,\gamma CV}{4h_0^3},$$

halving $h_0$ at fixed volume raises it eightfold.

## What each route assumes

**Both routes** take a rigid template that stays parallel, a linear spring, constant $V$, $\gamma$ and contact angles, ambient gas pressure around every drop, and liquid that stays under the template. Both use thin discs with $A=V/h$.

**Route 1** assumes mechanical equilibrium of the meniscus and uniform pressure in each drop, so hydrostatic differences are left out. The contact angles enter as boundary data and need not obey Young's equation, but the same values must hold for displacements in both directions. The route also drops the in-plane curvature $1/R$ against $1/r=C/h$. The ratio of the two is $h/(CR)$, which is 0.0198 for the model drops at $h_0$. Since $R\propto h^{-1/2}$, it shrinks as $h^{3/2}$ when the gap closes.

**Route 2** assumes Young's equation on both solids and reversible wetting, so that the energy is a function of $h$ alone. It needs no pressure or meniscus shape for its leading term. The omitted side surface has arc length $\ell=r(\pi-\theta_1-\theta_2)$ and energy $2\pi R\ell\gamma$ per drop. This energy grows as $h^{1/2}$, so its derivative, divided by the retained capillary force, is

$$\frac{\ell}{CR}=\frac{(\pi-\theta_1-\theta_2)\,h}{C^2R},$$

which is 0.0235 for the model drops at $h_0$.